# The Kramers–Pasternack recursion for hydrogenic radial moments and its boundary term: a program that tests the result

```python
# Kramers-Pasternack recursion for hydrogenic bound states (atomic units in the tests).
# H = -D^2/2 + V, V = l(l+1)/(2r^2) - Z/r, D = d/dr, H u = E u, E = -Z^2/(2n^2), n = nr+l+1,
# int u^2 dr = 1, <r^k> = int r^k u^2 dr, u ~ c r^(l+1) at small r.
# Kernel K_s = (s+1)Z^2/n^2 r^s - (2s+1)Z r^(s-1) + (s/4)((2l+1)^2 - s^2) r^(s-2).
# Claims: with A = f D - f'/2, f = r^(s+1): [H,A]u = -K_s u;
# int_eps^inf K_s u^2 dr = -B(eps), B = (u W' - u' W)/2, W = A u;
# B ~ c^2 (s/4)(2l+1-s) eps^(2l+1+s); so <K_s> = 0 for s > -2l-1, while at s = -2l-1
# the two surviving terms add up to (2l+1)^2 c^2/2, and below that B diverges.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy.linalg import eigh_tridiagonal
from scipy.constants import physical_constants as pc

mp.mp.dps = 30
a0 = pc['Bohr radius'][0] * 1e10
Eh = pc['Hartree energy in eV'][0]

# ---- symbolic operator identities on arbitrary functions
r, Zs = sp.symbols('r Z', positive=True)
phi, W, f, g, V = [sp.Function(x)(r) for x in ('phi', 'W', 'f', 'g', 'V')]
d = lambda y, k=1: sp.diff(y, r, k)
Hop = lambda y, pot=V: -d(y, 2) / 2 + pot * y
Aop = lambda y, ff=f: ff * d(y) - d(ff) * y / 2
zero = lambda e: sp.expand(e) == 0
assert zero(phi * Hop(W) - W * Hop(phi) + d(phi * d(W) - d(phi) * W) / 2)
assert zero(Hop(g * phi) - g * Hop(phi) + d(g) * d(phi) + d(g, 2) * phi / 2)
assert zero(Hop(f * d(phi)) - f * d(Hop(phi))
            + d(f) * d(phi, 2) + d(f, 2) * d(phi) / 2 + f * d(V) * phi)
assert zero(Hop(Aop(phi)) - Aop(Hop(phi))
            + d(f) * d(phi, 2) - d(f, 3) * phi / 4 + f * d(V) * phi)
assert zero(phi * d(Aop(phi)) - d(phi) * Aop(phi)
            - (f * (phi * d(phi, 2) - d(phi)**2) + d(f) * phi * d(phi) - d(f, 2) * phi**2 / 2))

def kernel(s, n, l, Z, x):
    return ((s + 1) * Z**2 / n**2 * x**s - (2 * s + 1) * Z * x**(s - 1)
            + s * ((2 * l + 1)**2 - s**2) / 4 * x**(s - 2))

u3p = r**2 * (1 - Zs * r / 6) * sp.exp(-Zs * r / 3)
V3p = 1 / r**2 - Zs / r
assert zero(Hop(u3p, V3p) + Zs**2 / 18 * u3p)
for sv in [sp.Rational(p, 2) for p in (-9, -6, -3, -2, 1, 4, 7)]:
    ff = r**(sv + 1)
    comm = Hop(Aop(u3p, ff), V3p) - Aop(Hop(u3p, V3p), ff)
    assert zero(comm + kernel(sv, sp.Integer(3), 1, Zs, r) * u3p)

# ---- explicit states (l may be non-integer); moments from int r^p e^(-br) = Gamma(p+1)/b^(p+1)
class State:
    def __init__(self, nr, l, Z):
        self.l, self.Z = mp.mpf(l), mp.mpf(Z)
        self.n = nr + self.l + 1
        self.kap = self.Z / self.n
        self.co = [(-2 * self.kap)**k * mp.binomial(nr + 2 * self.l + 1, nr - k) / mp.factorial(k)
                   for k in range(nr + 1)]
        norm = mp.sqrt(self.mom(0))
        self.co = [x / norm for x in self.co]
        self.c2 = self.co[0]**2
    def mom(self, k):
        return sum(x * y * mp.gamma(2 * self.l + 3 + i + j + k)
                   / (2 * self.kap)**(2 * self.l + 3 + i + j + k)
                   for i, x in enumerate(self.co) for j, y in enumerate(self.co))
    def u(self, x):
        return x**(self.l + 1) * mp.exp(-self.kap * x) * mp.polyval(self.co[::-1], x)
    def terms(self, s):
        s = mp.mpf(s)
        return [(s + 1) * self.kap**2 * self.mom(s), -(2 * s + 1) * self.Z * self.mom(s - 1)]
    def boundary(self, s, x):
        x = mp.mpf(x)
        w = lambda y: y**(s + 1) * mp.diff(self.u, y) - (s + 1) * y**s * self.u(y) / 2
        return (self.u(x) * mp.diff(w, x) - mp.diff(self.u, x) * w(x)) / 2
    def cut(self, func, eps):
        # Gauss-Legendre in t = ln r from eps outwards; returns integral and integral of modulus
        n, l, Z = float(self.n), float(self.l), float(self.Z)
        edges = np.linspace(np.log(eps), np.log(60 * n / Z), 81)
        xg, wg = np.polynomial.legendre.leggauss(16)
        h = (edges[1] - edges[0]) / 2
        x = np.exp((edges[:-1, None] + h * (xg + 1)).ravel())
        uu = x**(l + 1) * np.exp(-Z * x / n) * np.polyval([float(q) for q in self.co[::-1]], x)
        y = func(x) * uu**2 * x * np.tile(wg, 80) * h
        return y.sum(), np.abs(y).sum()

close = lambda x, y, t: abs(x - y) <= t * abs(y)
states = [State(*q) for q in [(0, 0, 1), (1, 0, 2), (1, 1, 1), (2, 1, 3), (1, 2, 1), (2, 0.35, 1)]]
for st in states:
    n, l, Z = st.n, st.l, st.Z
    L, edge = l * (l + 1), -2 * l - 1
    for x in (mp.mpf('0.3'), mp.mpf('2.7')):
        res = -mp.diff(st.u, x, 2) / 2 + (L / (2 * x**2) - Z / x + Z**2 / (2 * n**2)) * st.u(x)
        assert abs(res) < 1e-20
    x = mp.mpf('1e-6')
    assert close((st.u(x)**2 / (st.c2 * x**(2 * l + 2)) - 1) / x, -2 * Z / (l + 1), 1e-4)
    assert close(st.cut(lambda y: y**1.5, 1e-9)[0], float(st.mom(1.5)), 1e-11)
    for s in (edge + mp.mpf('0.01'), edge + 0.5, edge + 1, 0, '0.7', 1, 2, 2 * l + 1, '5.3'):
        s = mp.mpf(s)                                    # all arithmetic on s at 30 digits
        t = st.terms(s) + [s * ((2 * l + 1)**2 - s**2) / 4 * st.mom(s - 2)]
        assert abs(sum(t)) < 1e-20 * sum(abs(q) for q in t)
    for s in (mp.mpf(1.5), mp.mpf(-0.5), edge + 0.5, edge, edge - 1, edge - 1.5):
        for eps in ([1 / Z, 1e-3 / Z] if s <= edge + 0.5 else [1 / Z]):
            val, scale = st.cut(lambda y: kernel(float(s), float(n), float(l), float(Z), y), float(eps))
            B = float(st.boundary(s, float(eps)))
            assert abs(val + B) < 1e-11 * scale and abs(B) > 1e-9 * scale
        lead = st.c2 * s * (2 * l + 1 - s) / 4 * x**(2 * l + 1 + s)
        assert close(st.boundary(s, x), lead, 1e-4)      # relative correction is O(Z eps)
        assert abs(st.boundary(s, 60 * n / Z)) < 1e-25
    for s in (mp.mpf(0), 2 * l + 1):                     # leading coefficient absent
        assert abs(st.boundary(s, x)) < 1e-4 * st.c2 * x**(2 * l + 1 + s)
    assert close(sum(st.terms(edge)), (2 * l + 1)**2 * st.c2 / 2, 1e-20)
    dl = mp.mpf('1e-8')
    assert close(dl * st.mom(edge + dl - 2), st.c2, 1e-6)
    pw = lambda y: y**(float(edge) - 2)
    assert close(st.cut(pw, 1e-7)[0] - st.cut(pw, 1e-6)[0], float(st.c2 * mp.log(10)), 1e-4)
    assert close(st.mom(-1), Z / n**2, 1e-20)
    assert close(st.mom(1), (3 * n**2 - L) / (2 * Z), 1e-20)
    assert close(st.mom(2), n**2 * (5 * n**2 + 1 - 3 * L) / (2 * Z**2), 1e-20)
    assert close(st.mom(-2), Z**2 / (n**3 * (l + 0.5)), 1e-20)
    if l > 0:
        assert close(L * st.mom(-3), Z * st.mom(-2), 1e-20)

# ---- control: a function that is not an eigenstate of this H breaks the recursion
wrong = State(1, 1, 1.2)
assert abs(2 * wrong.mom(1) / 9 - 3 + 2 * wrong.mom(-1)) > 0.1

# ---- finite-difference diagonalization for Z = 1, one radial node (errors O(h^2))
h = 0.01
grid = h * np.arange(1, 7001)
def solve(l):
    e, v = eigh_tridiagonal(1 / h**2 + l * (l + 1) / (2 * grid**2) - 1 / grid,
                            np.full(grid.size - 1, -0.5 / h**2), select='i', select_range=(1, 1))
    return e[0], v[:, 0]**2
e_fd, p_fd = solve(1.0)
slope = (solve(1.01)[0] - solve(0.99)[0]) / 0.02
assert close(e_fd, -1 / 18, 1e-4) and close(slope, 1 / 27, 1e-3)
assert close(slope, 1.5 * (p_fd / grid**2).sum(), 1e-3)

# ---- worked example: hydrogen 3p, lengths in angstrom
n, l, Z = 3, 1, 1
a = a0 / Z
st = State(n - l - 1, l, Z)
cf = lambda s: ((s + 1) / n**2, -(2 * s + 1) * a, s * ((2 * l + 1)**2 - s**2) / 4 * a**2)
m = {0: 1.0, -2: 1 / (n**3 * (l + 0.5) * a**2)}
m[-1] = -cf(0)[0] * m[0] / cf(0)[1]
for s in (1, 2, 3):
    m[s] = -(cf(s)[1] * m[s - 1] + cf(s)[2] * m[s - 2]) / cf(s)[0]
for s in (-1, -2):
    m[s - 2] = -(cf(s)[0] * m[s] + cf(s)[1] * m[s - 1]) / cf(s)[2]
print(f"Bohr radius a0 = {a0:.6f} A; Hartree = {Eh:.5f} eV")
print(f"hydrogen n = {n}, l = {l}, Z = {Z}; edge s = {-2*l-1}")
print(f"E = {-Eh*Z**2/(2*n**2):.5f} eV; finite-difference E = {e_fd*Eh:.5f} eV")
print(f"dE/dl = {Eh*Z**2/n**3:.5f} eV; finite-difference dE/dl = {slope*Eh:.4f} eV")
for s in (3, 2, 1, 0, -1, -2, -3):
    c0, c1, c2 = cf(s)
    print(f"s = {s:2d}: coefficients {c0:.6f}, {c1:.6f} A, {c2+0.0:.6f} A^2")
for k in sorted(m):
    direct = float(st.mom(k)) * a0**k
    assert close(m[k], direct, 1e-12)
    if k >= -3:
        assert close((p_fd * grid**k).sum() * a0**k, m[k], 1e-3)
    print(f"<r^{k}>: chain {m[k]:.6g}, direct integral {direct:.6g} A^{k}")
dr = np.sqrt(m[2] - m[1]**2)
print(f"<r> = {m[1]:.5f} A = {m[1]/a0:.5f} bohr")
print(f"<r>^2 = {m[1]**2:.5f} A^2; variance = {dr**2:.5f} A^2")
print(f"Delta r = {dr:.5f} A = {dr/a0:.5f} bohr; Delta r/<r> = {dr/m[1]:.5f}")
print(f"mean Coulomb energy = {-Eh*a0*Z*m[-1]:.5f} eV")
print(f"mean centrifugal energy = {Eh*a0**2*l*(l+1)*m[-2]/2:.5f} eV")
fc = Eh * a0 * Z * float(st.mom(-2)) / a0**2
fz = Eh * a0**2 * l * (l + 1) * float(st.mom(-3)) / a0**3
assert close(fc, fz, 1e-12)
print(f"mean Coulomb force = {fc:.5f} eV/A; mean centrifugal force = {fz:.5f} eV/A")
c2A = float(st.c2) / a0**5
t0, t1 = cf(-3)[0] * m[-3], cf(-3)[1] * m[-4]
assert close(t0 + t1, 4.5 * a**2 * c2A, 1e-12)
print(f"3p c^2 = {c2A:.6f} A^-5")
print(f"edge s = -3: terms {t0:.6f} and {t1:.6f}, sum {t0+t1:.6f} A^-3")
print(f"edge s = -3: (9/2) a^2 c^2 = {4.5*a**2*c2A:.6f} A^-3")
for s in (-2, -3, -4):
    for epsA in (0.1, 0.01, 0.001):
        B = float(st.boundary(mp.mpf(s), epsA / a0))
        val, scale = st.cut(lambda y: kernel(float(s), n, l, Z, y), epsA / a0)
        assert abs(val + B) < 1e-11 * scale
        print(f"s = {s}, eps = {epsA} A: -B = {-B*a0**s:.6g}, cut integral = {val*a0**s:.6g} A^{s}")
s1 = states[0]
f1, f2 = float(s1.mom(-2)) * Eh / a0, float(s1.c2) / 2 * Eh / a0
assert close(f1, f2, 1e-12)
print(f"1s: <r^-2> = {float(s1.mom(-2))/a0**2:.5f} A^-2; c^2 = {float(s1.c2)/a0**3:.5f} A^-3")
print(f"1s: mean Coulomb force = {f1:.4f} eV/A; boundary term c^2/2 = {f2:.4f} eV/A")
print("done: every assertion held")
```

It prints:

```
Bohr radius a0 = 0.529177 A; Hartree = 27.21139 eV
hydrogen n = 3, l = 1, Z = 1; edge s = -3
E = -1.51174 eV; finite-difference E = -1.51175 eV
dE/dl = 1.00783 eV; finite-difference dE/dl = 1.0079 eV
s =  3: coefficients 0.444444, -3.704240 A, 0.000000 A^2
s =  2: coefficients 0.333333, -2.645886 A, 0.700071 A^2
s =  1: coefficients 0.222222, -1.587532 A, 0.560057 A^2
s =  0: coefficients 0.111111, -0.529177 A, 0.000000 A^2
s = -1: coefficients 0.000000, 0.529177 A, -0.560057 A^2
s = -2: coefficients -0.111111, 1.587532 A, -0.700071 A^2
s = -3: coefficients -0.222222, 2.645886 A, 0.000000 A^2
<r^-4>: chain 0.174931, direct integral 0.174931 A^-4
<r^-3>: chain 0.0833128, direct integral 0.0833128 A^-3
<r^-2>: chain 0.0881744, direct integral 0.0881744 A^-2
<r^-1>: chain 0.20997, direct integral 0.20997 A^-1
<r^0>: chain 1, direct integral 1 A^0
<r^1>: chain 6.61472, direct integral 6.61472 A^1
<r^2>: chain 50.4051, direct integral 50.4051 A^2
<r^3>: chain 420.104, direct integral 420.104 A^3
<r> = 6.61472 A = 12.50000 bohr
<r>^2 = 43.75446 A^2; variance = 6.65068 A^2
Delta r = 2.57889 A = 4.87340 bohr; Delta r/<r> = 0.38987
mean Coulomb energy = -3.02349 eV
mean centrifugal energy = 0.67189 eV
mean Coulomb force = 1.26968 eV/A; mean centrifugal force = 1.26968 eV/A
3p c^2 = 0.352611 A^-5
edge s = -3: terms -0.018514 and 0.462849, sum 0.444335 A^-3
edge s = -3: (9/2) a^2 c^2 = 0.444335 A^-3
s = -2, eps = 0.1 A: -B = 0.0200284, cut integral = 0.0200284 A^-2
s = -2, eps = 0.01 A: -B = 0.00241771, cut integral = 0.00241771 A^-2
s = -2, eps = 0.001 A: -B = 0.00024634, cut integral = 0.00024634 A^-2
s = -3, eps = 0.1 A: -B = 0.359696, cut integral = 0.359696 A^-3
s = -3, eps = 0.01 A: -B = 0.435097, cut integral = 0.435097 A^-3
s = -3, eps = 0.001 A: -B = 0.443403, cut integral = 0.443403 A^-3
s = -4, eps = 0.1 A: -B = 5.59936, cut integral = 5.59936 A^-4
s = -4, eps = 0.01 A: -B = 67.6868, cut integral = 67.6868 A^-4
s = -4, eps = 0.001 A: -B = 689.743, cut integral = 689.743 A^-4
1s: <r^-2> = 7.14213 A^-2; c^2 = 26.99334 A^-3
1s: mean Coulomb force = 102.8441 eV/A; boundary term c^2/2 = 102.8441 eV/A
done: every assertion held
```
